# Counting LS-Coupled Configuration State Functions and Their Growth with n_max

## Result

Take one reference configuration and an active set of all subshells \(nl\) with \(n\le N\equiv n_{\max}\) and \(0\le l\le n-1\). Fix \(L\), \(S\) and the parity of the reference. Above a finite \(N\), the numbers of configuration state functions reached by single and double substitutions are polynomials:

\[
C_1(N)=K_1N+\text{const},\qquad
C_2(N)=\frac{K}{6}N^3+O(N^2).
\]

The integers \(K_1\) and \(K\) follow from angular-momentum coupling. If \(l\) is capped at a fixed \(l_{\max}\), double substitutions grow at most as \(N^2\). The counts themselves, including all lower powers, come from multiplying subshell character polynomials.

A configuration state function (CSF) here means one whole \((L,S)\) multiplet, represented by a single component \(M_L,M_S\). Every independent coupling of a configuration is counted. The substitution rank is the number of electrons missing from the reference occupations, and an open reference subshell may accept electrons. Some of the CSFs counted may have no Hamiltonian matrix element with a chosen reference CSF. If those are discarded, the numbers below are upper bounds.

## From determinants to multiplets

A spin-orbital of subshell \(l\) has projections \(m\) and \(m_s=\pm\tfrac12\). It is empty or occupied once. Let \(t\) mark electron number, \(x\) mark \(M_L\), and \(y\) mark \(2M_S\). The independent choices give

\[
G_l(t;x,y)=\prod_{m=-l}^{l}(1+t\,x^m y)(1+t\,x^m y^{-1})
=\sum_q t^q\chi_{l^q}(x,y).
\]

The coefficient of \(x^{M_L}y^{2M_S}\) in \(\chi_{l^q}\) is the number of determinants of \(l^q\) with those projections. The Pauli principle is contained in the absence of a \(t^2\) term for any one spin-orbital.

A determinant of several subshells is fixed by choosing the occupied spin-orbitals in each one. Projections add, so the characters multiply:

\[
\chi(x,y)=\prod_{nl}\chi_{l^{q_{nl}}}(x,y)
=\sum_{M_L,M_S}D(M_L,M_S)x^{M_L}y^{2M_S},
\]

with parity \((-1)^{\sum l q_{nl}}\).

Let \(g(L,S)\) be the number of multiplets. Each contributes one state to every component with \(|M_L|\le L\) and \(|M_S|\le S\), in integer steps. For nonnegative arguments,

\[
D(L,S)=\sum_{L'\ge L}\sum_{S'\ge S}g(L',S').
\]

Subtracting the coefficient at \(L+1\) removes all \(L'>L\):

\[
D(L,S)-D(L+1,S)=\sum_{S'\ge S}g(L,S').
\]

Subtracting the same expression at \(S+1\) leaves one term:

\[
g(L,S)=D(L,S)-D(L+1,S)-D(L,S+1)+D(L+1,S+1).
\]

For \(2p^2\,3d\), the four coefficients needed for \({}^2D\) are 8, 4, 2 and 1, so \(g=8-4-2+1=3\). The doublets with \(L=0,\ldots,4\) occur 1, 2, 3, 2, 1 times, and the quartets 0, 1, 1, 1, 0 times. Their total dimension is

\[
2(1+6+15+14+9)+4(3+5+7)=90+60=150,
\]

which equals the number of determinants, \(\binom62\times10\).

## The algorithm

Listing configurations is unnecessary. Keep polynomials \(P_{r,a,\pi}\), where \(r\) electrons have been removed from the reference, \(a\) have been added, and \(\pi=0,1\) is the parity exponent. Start with \(P_{0,0,0}=1\). For a subshell with reference occupation \(q_0\), each new occupation \(q\) makes the contribution

\[
P_{r,a,\pi}\,\chi_{l^q}\longrightarrow P'_{r',a',\pi'},
\]
\[
r'=r+\max(0,q_0-q),\quad a'=a+\max(0,q-q_0),\quad
\pi'=\pi+lq\pmod 2.
\]

Contributions with the same labels are added. Neither \(r\) nor \(a\) can decrease later, so any contribution with \(r'>2\) or \(a'>2\) can be dropped at once. Electron number is conserved when \(r=a\), and \(P_{k,k,\pi}\) then contains the substitutions of rank \(k\). If subshells are processed in order of \(n\), the polynomials after shell \(n\) give the complete answer for \(N=n\), provided that all reference subshells have been included. One pass gives the whole growth curve.

There are at most \(3\times3\times2=18\) polynomials. For a fixed reference their width in \(M_L\) is \(O(N)\), as is the width of a subshell character, while the width in \(M_S\) is bounded. A direct multiplication costs \(O(N^2)\) operations. With \(N(N+1)/2\) subshells, the pass costs \(O(N^4)\).

## Why singles grow linearly

Remove one electron, leaving a core with terms \((L_c,S_c)\) of multiplicity \(m_c\). A virtual subshell is one that is empty in the reference. The number with angular momentum \(l\) is

\[
v_l=N-l-s_l,
\]

where \(s_l\) is the number of reference subshells with that \(l\). Let \(n_{\rm ref}\) be the largest reference \(n\). The formula holds for \(N\ge\max(n_{\rm ref},l)\).

Adding an \(nl\) electron gives one CSF per core term if \(|L_c-L|\le l\le L_c+L\), if \(|S_c-\tfrac12|\le S\le S_c+\tfrac12\), and if \((-1)^l\) equals the parity of the removed electron. The allowed \(l\) form a finite set, and each contributes \(N\) plus a constant. Hence \(K_1\) is the number of allowed combinations of core term and \(l\), weighted by \(m_c\). Transfers into open reference subshells add a constant. The law is linear for \(N\ge\max(n_{\rm ref},\max(L_c+L))\).

## Why doubles grow cubically

Remove two electrons, and let \(p\) be the parity of the removed pair. The added pair, with angular momentum \(L_{12}\) and spin \(S_{12}\), must satisfy

\[
|L_c-L|\le L_{12}\le L_c+L,\qquad
|S_c-S_{12}|\le S\le S_c+S_{12}.
\]

Thus \(L_{12}\) is bounded. The separate values \(l,l'\) are not, because two large angular momenta can couple to a small one. What is bounded is their difference, \(|l-l'|\le L_{12}\).

For distinct virtual subshells, each \(L_{12}\) from \(|l-l'|\) to \(l+l'\) occurs once with \(S_{12}=0\) and once with \(S_{12}=1\). Put \(\delta=|l-l'|\). For \(\delta>0\), neglecting the finite shifts \(s_l\), the number of subshell pairs is

\[
\sum_{l=0}^{N-1-\delta}(N-l)(N-l-\delta).
\]

With \(k=N-l-\delta\) and \(M=N-\delta\), it becomes

\[
\sum_{k=1}^{M}k(k+\delta)
=\frac{M(M+1)(2M+1)}6+\delta\frac{M(M+1)}2
=\frac{N^3}{3}+O(N^2).
\]

This covers both signed differences \(d=l'-l=\pm\delta\), so each signed value carries \(N^3/6\). For \(d=0\), choosing two different subshells of equal \(l\) gives \(\sum_l v_l(v_l-1)/2=N^3/6+O(N^2)\), the same weight.

Parity requires \((-1)^{l+l'}=(-1)^d=p\). Among the \(2L_{12}+1\) integers from \(-L_{12}\) to \(L_{12}\), the number with this parity is

\[
w_p(L_{12})=
\begin{cases}
L_{12}+1,&(-1)^{L_{12}}=p,\\
L_{12},&(-1)^{L_{12}}=-p.
\end{cases}
\]

Summing over core occupations, their terms and the allowed pair couplings gives

\[
K=\sum_{\rm cores}\sum_{L_c,S_c}m_c
\sum_{S_{12}}\sum_{L_{12}}w_p(L_{12}).
\]

If no coupling is allowed, \(K=0\) and there are no double substitutions at all.

The remaining contributions do not alter the cubic coefficient:

- Small \(l,l'\) with \(l+l'<L_{12}\) must be excluded. There are finitely many such pairs, each with at most \(O(N^2)\) subshell choices.
- The shifts \(s_l\) affect finitely many \(l\) and change the counts by \(O(N)\).
- Two electrons in the same subshell require \(L_{12}+S_{12}\) even. There are \(O(N^2)\) virtual subshells.
- If one added electron enters an open reference subshell, the other has bounded \(l\), giving \(O(N)\) choices. If both do, the contribution is constant.

All these corrections are polynomials once \(N\) is large enough. Let \(\Lambda\) be the largest allowed \(L_{12}\), and \(\lambda\) the largest \(l\) in the reference. Pairs excluded by \(l+l'<L_{12}\) have both values below \(\Lambda\). Partners of a reference angular momentum have \(l\le\Lambda+\lambda\). The main sums require \(N\ge\delta\), with \(\delta\le\Lambda\). A sufficient condition is therefore

\[
N\ge\max(n_{\rm ref},\Lambda+\lambda).
\]

In this range the third forward difference of \(C_2\) equals \(K\), since that of \(N^3\) is 6 and those of lower powers vanish.

## Two other limits

**Capped angular momentum.** With \(l,l'\le l_{\max}\), the sum over \(l\) no longer grows. An unordered pair with \(l\ne l'\) supplies \(N^2+O(N)\) choices, and a pair with \(l=l'\) supplies \(N^2/2+O(N)\). Both cases are covered by assigning \(N^2/2\) to each ordered pair \((l,l')\). If \(Q\) is the number of allowed couplings summed over ordered pairs, then

\[
C_2=\frac Q2N^2+O(N),\qquad N\ge\max(n_{\rm ref},l_{\max}).
\]

The second difference is \(Q\). One power of \(N\) in the uncapped law thus comes from admitting higher \(l\) as \(n_{\max}\) rises.

**All values of \(L\).** If the final \(L\) is not fixed, \(L_{12}\) can take all \(2\min(l,l')+1\) values. The number of pair couplings then scales as

\[
\sum_{l,l'}(N-l)(N-l')[2\min(l,l')+1]\sim N^5,
\]

because the two sums and the three factors each supply one power of \(N\). Parity and spin change the coefficient. Fixing \(L\) therefore lowers the power from five to three.

## Lithium: the arithmetic

The reference is \(1s^22s\,{}^2S\), with even parity. For singles, the promotion \(1s\to ns\) with \(n\ge3\) leaves \(1s2s\), whose \({}^1S\) and \({}^3S\) terms each give one doublet: \(2(N-2)\) CSFs. The promotion \(2s\to ns\) gives \(N-2\), and \(1s\to2s\) gives one. Hence

\[
C_1=2(N-2)+(N-2)+1=3N-5.
\]

For doubles into virtual subshells, the core is \(2s\) or \(1s\). Since \(L_c=L=0\), the pair has \(L_{12}=0\), so \(l=l'\). Different subshells allow both pair spins, while a doubly occupied subshell allows \({}^1S\) alone. For each core and each \(l\),

\[
2\frac{v_l(v_l-1)}2+v_l=v_l^2.
\]

Here \(v_0=N-2\) and \(v_l=N-l\) for \(l\ge1\). The substitution \(1s^2\to2s\,ns\) adds \(N-2\) CSFs of type \(2s^2ns\). Therefore

\[
\begin{aligned}
C_2&=2\left[(N-2)^2+\sum_{l=1}^{N-1}(N-l)^2\right]+N-2\\
&=2(N-2)^2+\frac{N(N-1)(2N-1)}3+N-2\\
&=\frac23N^3+N^2-\frac{20}{3}N+6.
\end{aligned}
\]

The leading coefficient is \(K/6=2/3\), with \(K=4\): two cores times two pair spins.

At \(N=10\), \(C_1=25\) and \(C_2=128+570+8=706\). With the reference, the total is 732 CSFs. Determinants with \(M_L=0\), \(M_S=\tfrac12\) and even parity, likewise limited to at most two substitutions, number 19,322, about 26 times more. Under the same limit, even doublets of all \(L\) number 12,936. Capping \(l\) at 3 reduces the doubles from 706 to

\[
2(8^2+9^2+8^2+7^2)+8=524,
\]

and the second difference is then \(Q=4\times4=16\).

## A reference with orbital angular momentum

For \(1s^22p^2\,{}^3P\), three core occupations contribute to \(K\).

The core \(2p^2\) has \(p=+1\) and terms \({}^3P,{}^1D,{}^1S\). The \({}^3P\) core permits both pair spins and \(L_{12}=0,1,2\), contributing \(2(1+1+3)=10\). The singlet cores require \(S_{12}=1\). They contribute \(1+3+3=7\) for \({}^1D\), where \(L_{12}=1,2,3\), and 1 for \({}^1S\), where \(L_{12}=1\). The sum is 18.

The core \(1s2p\) has \(p=-1\). Its \({}^3P\) and \({}^1P\) terms contribute \(2(0+2+2)=8\) and \(0+2+2=4\), together 12. The core \(1s^2\) contributes 1. Thus \(K=18+12+1=31\).

The sufficient threshold is \(N=4\), from \(\Lambda=3\) and \(\lambda=1\). The counts from there begin 151, 372, 733, 1265. Their first differences are 221, 361, 532, their second differences 140, 171, and their third difference 31. With \(u=N-4\), Newton's forward formula gives

\[
C_2=151+221u+140\frac{u(u-1)}2+31\frac{u(u-1)(u-2)}6.
\]

At \(u=6\) this is \(151+1326+2100+620=4197\), the count obtained directly at \(N=10\). At \(N=3\) it gives 39, also the direct count, so the threshold is sufficient but not sharp. At \(N=2\) it gives 5 instead of the correct 2, and the polynomial has failed.

## Error analysis

**Asymptotic error.** The polynomial is exact above its threshold; its leading term is not. For lithium,

\[
\frac{C_2}{2N^3/3}=1+\frac{3}{2N}-\frac{10}{N^2}+\frac9{N^3}.
\]

The ratio is 0.972 at \(N=5\) and 1.059 at \(N=10\). The power inferred from these two points is

\[
3+\log_2\frac{1.059}{0.972}=3.124.
\]

This is no evidence for a noninteger law: the excess comes from the lower powers. Retaining just the \(1/N\) correction in the ratio would predict \(3+\log_2(1.15/1.30)=2.82\) from the same two points, on the wrong side of three, because the \(1/N^2\) term is still important. Differences identify the degree without this bias. For \(1s^22p^2\,{}^3P\), the leading term at \(N=10\) is \(31000/6\approx5167\), an overestimate of 23% relative to the true count.

**Arithmetic error.** With integer coefficients and no overflow, multiplication and subtraction have no rounding error. If each coefficient instead had relative error at most \(\varepsilon\), the error of \(g\) would be bounded by

\[
|\delta g|\le\varepsilon\,[D(L,S)+D(L+1,S)+D(L,S+1)+D(L+1,S+1)].
\]

For the lithium total at \(N=10\), the first coefficient alone makes this bound more than 26 times \(\varepsilon g\). Integer arithmetic avoids the loss. A finite grid must also hold every intermediate projection that later factors can bring back to one of the coefficients needed. Making room for the largest projections of all intermediate products is sufficient.

**Independent count.** In the determinant block \(M_L=L\), \(M_S=S\), the desired multiplets are the states annihilated by both \(L_+\) and \(S_+\). Their number is the dimension of the null space of \(A=L_-L_++S_-S_+\). On a state with quantum numbers \(L',S'\), the eigenvalue of \(A\) is

\[
(L'-L)(L'+L+1)+(S'-S)(S'+S+1).
\]

If it is not zero, it is at least 2, so a cut at 0.5 separates the null space safely from rounding errors. This test agreed with the polynomial counts for every term of \(2p^2\,3d\), and for ranks 0, 1 and 2 of lithium at \(N=3,4\) and of \(1s^22p^2\,{}^3P\) at \(N=3\). The growth integers were tested separately against differences of the counts up to \(N=10\). The uncapped counts are listed in the numerical output.

## Values computed for the example and the checks

```
Example 2p2 3d1: determinants = 150
Coefficients for L=2, S=1/2 at (ML,2MS): {(2, 1): 8, (2, 3): 2, (3, 1): 4, (3, 3): 1}
CSFs for L=0..4, 2S=1: [1, 2, 3, 2, 1]
CSFs for L=0..4, 2S=3: [0, 1, 1, 1, 0]
Reference: Li 1s2 2s1, doublet S
Singles: K1 = 3 ; linear from n_max = 2
Doubles: K = 4 ; cubic from n_max = 2
Third differences of doubles: [4, 4, 4, 4, 4, 4]
  core 2s1, pair parity +1, terms (L,2S):number {(0, 1): 1}, K part 2
  core 1s1, pair parity +1, terms (L,2S):number {(0, 1): 1}, K part 2
With l <= 3: second difference = 16, doubles at n_max=10: 524 CSFs
Reference: 1s2 2p2, triplet P
Singles: K1 = 6 ; linear from n_max = 3
Doubles: K = 31 ; cubic from n_max = 4
Third differences of doubles: [31, 31, 31, 31]
  core 2p2, pair parity +1, terms (L,2S):number {(0, 0): 1, (1, 2): 1, (2, 0): 1}, K part 18
  core 1s1 2p1, pair parity -1, terms (L,2S):number {(1, 0): 1, (1, 2): 1}, K part 12
  core 1s2, pair parity +1, terms (L,2S):number {(0, 0): 1}, K part 1
With l <= 3: second difference = 78, doubles at n_max=10: 2461 CSFs
Li: n_max, singles, doubles, total CSFs, determinants at ML=0, MS=1/2
 2    1     2     4      10
 3    4    13    18      68
 4    7    38    46     266
 5   10    81    92     747
 6   13   146   160    1746
 7   16   237   254    3586
 8   19   358   378    6718
 9   22   513   536   11717
10   25   706   732   19322
Li, n_max=10, even doublets of all L: 12936 CSFs
Li doubles, effective power from n_max=5 to 10: 3.124
Li doubles at n_max=10 / leading cubic term: 1.0590
1s2 2p2 triplet P: n_max, reference, singles, doubles (CSFs)
 2    1    2     2
 3    1    8    39
 4    1   14   151
 5    1   20   372
 6    1   26   733
 7    1   32  1265
 8    1   38  1999
 9    1   44  2966
10    1   50  4197
```
